# Radial integrals between hydrogenic s states from SU(1,1) dilations, part 2

Radial integrals $\langle nZ|r^p|n'Z'\rangle=\int_0^\infty u_{nZ}\,r^p\,u_{n'Z'}\,dr$ between hydrogenic s states $u(r)/r$ contain a power of $(n-n')/(n+n')$ and a terminating hypergeometric series. The problem is to explain both, and the vanishing of the plain overlap ($p=0$) for equal charges and $n\ne n'$. Hartree atomic units are used, with fixed point nuclei, no relativity or spin, real normalized $u$, $u'(0)>0$ and $E=-\lambda^2/2$.

Let $\partial=d/dr$, $A=r\partial^2$, $D=r\partial$, $K_0=\tfrac12(-A+r)$, $K_1=\tfrac12(-A-r)$, $K_\pm=K_1\pm D$. Then $[K_0,K_1]=D$, $[K_0,D]=K_1$, $[D,K_1]=-K_0$, $[D,A]=-A$. With $X=-A/2$, $Y=r/2$, $K_0^2-K_1^2=2(XY+YX)$, and the Casimir operator, of value $k(k-1)$ with $k=1$ the lowest eigenvalue of $K_0$, gives

$$K_0^2-K_1^2+D^2=0. \tag{1}$$

In the scalar product $(f,g)=\int_0^\infty f\,g\,dr/r$, $K_0$ and $K_1$ are symmetric. The basis functions $S_n$, with $S_1=2re^{-r}$, obey

$$K_0S_n=nS_n,\qquad K_\pm S_n=\sqrt{n(n\pm1)}\,S_{n\pm1},\qquad (S_m,S_n)=\delta_{mn}. \tag{2}$$

The matrix $R_{mn}=(S_m,rS_n)$ has only the non-zero elements

$$R_{nn}=n,\qquad R_{n,n+1}=R_{n+1,n}=-\tfrac12\sqrt{n(n+1)} . \tag{3}$$

Rescaling $g(r)=S_n(\lambda r)$ gives the physical states:

$$u_{nZ}(r)=c\,S_n(\lambda r),\qquad \lambda=\frac Zn,\qquad c=\frac{\sqrt Z}{n}. \tag{4}$$

For the ket, $\lambda'=Z'/n'$ and $c'=\sqrt{Z'}/n'$. The dilation $(U(\theta)f)(r)=f(e^\theta r)$, $U=e^{\theta D}$, has elements $d_{nn'}(\theta)=(S_n,U(\theta)S_{n'})$. Here $\theta=\ln(\lambda'/\lambda)$ and $t=\tanh\frac\theta2=(\lambda'-\lambda)/(\lambda'+\lambda)$, which is $(n-n')/(n+n')$ for equal charges. Then

$$\langle nZ|\tfrac1r|n'Z'\rangle=cc'\,d_{nn'}(\theta). \tag{5}$$

$$\langle nZ|r^p|n'Z'\rangle=\frac{cc'}{\lambda^{p+1}}\sum_m(R^{p+1})_{nm}\,d_{mn'}(\theta). \tag{6}$$

The coherent states $\varphi_\tau=2re^{-\alpha r}/(1-\tau)^2$, $\alpha=(1+\tau)/(1-\tau)$, $|\tau|<1$, and the elements $d$ satisfy, with $\tau'=(\tau+t)/(1+t\tau)$ and $|\sigma|<1$,

$$\varphi_\tau=e^{\tau K_+}S_1=\sum_{n\ge1}\sqrt n\,\tau^{n-1}S_n. \tag{7}$$

$$\sum_md_{nm}(\theta_1)\,d_{mn'}(\theta_2)=d_{nn'}(\theta_1+\theta_2),\qquad \sum_md_{mn'}(\theta)^2=1. \tag{8}$$

$$U(\theta)\varphi_\tau=\frac{1-t^2}{(1+t\tau)^2}\,\varphi_{\tau'} . \tag{9}$$

$$G=\sum_{n,n'}\sqrt{nn'}\,\sigma^{n-1}\tau^{n'-1}d_{nn'}=\frac{1-t^2}{(1-t\sigma+t\tau-\sigma\tau)^2}. \tag{10}$$

$$d_{n'n}(\theta)=d_{nn'}(-\theta)=(-1)^{n-n'}d_{nn'}(\theta). \tag{11}$$

With ${}_2F_1(a,b;c;z)=\sum_j\frac{(a)_j(b)_j}{(c)_j\,j!}z^j$ and $(a)_j=a(a+1)\cdots(a+j-1)$, the closed forms, the last for $t\ne0$, are

$$d_{nn'}=\sqrt{\frac{n'}{n}}\binom{n}{n'}t^{\,n-n'}(1-t^2)\;{}_2F_1(1-n',\,n+1;\,n-n'+1;\,t^2),\qquad n\ge n', \tag{12}$$

$$\sqrt{nn'}\,d_{nn'}=\sum_{k=1}^{\min(n,n')}k\binom nk\binom{n'}k(1-t^2)^k\,t^{n-k}(-t)^{n'-k}. \tag{13}$$

$$d_{nn'}=(-1)^{n'-1}\sqrt{nn'}\;t^{\,n+n'-2}(1-t^2)\;{}_2F_1\!\Big(1-n,\,1-n';\,2;\,1-\frac1{t^2}\Big). \tag{14}$$

### Why the function is hypergeometric

The expansions produce a ${}_2F_1$, and the Casimir relation (1) shows that nothing else could appear. From $(U rf)(r)=e^\theta r f(e^\theta r)$ follows $UrU^{-1}=e^\theta r$. From $\partial(Uf)=e^\theta U\partial f$ follows $U\partial U^{-1}=e^{-\theta}\partial$, hence $UAU^{-1}=e^{-\theta}A$. With $-A=K_0+K_1$ and $r=K_0-K_1$,

$$K_0'\equiv UK_0U^{-1}=\tfrac12\big[e^{-\theta}(K_0+K_1)+e^\theta(K_0-K_1)\big]=\cosh\theta\,K_0-\sinh\theta\,K_1 .$$

The bra is an eigenfunction of $K_0$ with eigenvalue $n$, and the dilated ket is an eigenfunction of $K_0'$, since $K_0'US_{n'}=UK_0S_{n'}=n'US_{n'}$. For $\theta\ne0$ one has $K_1=(\cosh\theta\,K_0-K_0')/\sinh\theta$, and letting $K_0$ act to the left and $K_0'$ to the right,

$$(S_n,K_1US_{n'})=\kappa\,d,\qquad \kappa=\frac{n\cosh\theta-n'}{\sinh\theta}, \tag{15}$$

with $d=d_{nn'}(\theta)$. Because $DU=dU/d\theta$, the elements of $D$ and $D^2$ are $d'$ and $d''$, primes denoting $\theta$ derivatives here. For $K_1^2$ replace the right-hand factor and use $K_1K_0=K_0K_1-D$:

$$(S_n,K_1^2US_{n'})=\frac{\cosh\theta\,(n\kappa d-d')-n'\kappa d}{\sinh\theta}=\kappa^2d-\coth\theta\,d' .$$

The matrix element of (1) is then $n^2d-\kappa^2d+\coth\theta\,d'+d''=0$. Since $\kappa^2-n^2=[n^2\cosh^2\theta-2nn'\cosh\theta+n'^2-n^2\sinh^2\theta]/\sinh^2\theta$,

$$d''+\coth\theta\,d'-\frac{n^2+n'^2-2nn'\cosh\theta}{\sinh^2\theta}\,d=0. \tag{16}$$

Change variables in two steps. With $x=\cosh\theta$, $d'=\sinh\theta\,d_x$ and $d''=(x^2-1)d_{xx}+xd_x$, so the derivative terms are $[(x^2-1)d_x]_x$. With $\mu=n-n'$ and $\nu=n+n'$,

$$\frac{n^2+n'^2-2nn'x}{x^2-1}=\frac{\mu^2}{2(x-1)}-\frac{\nu^2}{2(x+1)},$$

as is checked by recombining: $\tfrac12[\mu^2(x+1)-\nu^2(x-1)]=n^2+n'^2-2nn'x$. Next let $z=t^2=(x-1)/(x+1)$. Then $x-1=2z/(1-z)$, $x+1=2/(1-z)$, $d/dx=\tfrac12(1-z)^2d/dz$, and $(x^2-1)d_x=2zd_z$. Equation (16) becomes $(1-z)^2(zd_z)_z-(1-z)[\mu^2/(4z)-\nu^2/4]\,d=0$. Dividing by $1-z$, multiplying by $z$, and writing $\delta=z\,d/dz$,

$$(1-z)\,\delta^2d-\tfrac14\mu^2d+\tfrac14\nu^2z\,d=0 .$$

Put $d=z^{\mu/2}g$ (for $t>0$), which replaces $\delta$ by $\delta+\mu/2$. The terms without an explicit $z$ give $(\delta+\mu/2)^2-\mu^2/4=\delta(\delta+\mu)$. Those with $z$ give $(\delta+\mu/2)^2-\nu^2/4=(\delta-n')(\delta+n)$, because $(\mu-\nu)/2=-n'$ and $(\mu+\nu)/2=n$. Therefore

$$\delta(\delta+\mu)\,g=z\,(\delta-n')(\delta+n)\,g. \tag{17}$$

The coefficients of ${}_2F_1(a,b;c;z)$ obey $j(j+c-1)F_j=(j-1+a)(j-1+b)F_{j-1}$, which is the equation $\delta(\delta+c-1)F=z(\delta+a)(\delta+b)F$. So (17) is the hypergeometric equation with $a=-n'$, $b=n$, $c=n-n'+1$. For $n\ge n'$, (12) shows that $g$ is a polynomial, and the recursion fixes it from its constant term: $g=\sqrt{n'/n}\binom n{n'}\,{}_2F_1(-n',n;n-n'+1;z)$, which must then contain the factor $1-z$ displayed in (12). For $n=3$, $n'=2$ the series is $1-3z+2z^2=(1-z)(1-2z)$.

The equation is of second order because the Casimir is quadratic, and it is an ordinary equation because the two eigenvalue conditions remove every operator except $D$. Its singular points are $z=0$ (no dilation), where its solutions behave as $z^{\pm\mu/2}$ (for $n=n'$ as a constant and a logarithm) and $d$ is the one that stays finite; $z=\infty$, where they behave as $z^{\pm\nu/2}$; and $z=1$ (infinite dilation), where $d$ vanishes in proportion to $1-z\approx4e^{-|\theta|}$. By (14), whose series tends to 1 there, the coefficient is $(-1)^{n'-1}\sqrt{nn'}$ for $\theta\to+\infty$ and $(-1)^{n-1}\sqrt{nn'}$ for $\theta\to-\infty$.

### The plain overlap

For $p=0$, (6) has three terms:

$$\langle nZ|n'Z'\rangle=\frac{cc'}{\lambda}\Big[n\,d_{nn'}-\tfrac12\sqrt{n(n+1)}\,d_{n+1,n'}-\tfrac12\sqrt{n(n-1)}\,d_{n-1,n'}\Big]. \tag{18}$$

The bracket is $(S_n,rUS_{n'})$ with $r=K_0-K_1$, which by (15) is $(n-\kappa)d$. Since $n\sinh\theta-n\cosh\theta=-ne^{-\theta}$,

$$\langle nZ|n'Z'\rangle=\frac{cc'}{\lambda}\,\frac{n'-ne^{-\theta}}{\sinh\theta}\,d_{nn'}(\theta),\qquad\theta\ne0. \tag{19}$$

The factor $n'-ne^{-\theta}$ vanishes at $\theta=\ln(n/n')$ and nowhere else, and this is the angle for equal charges. Orthogonality of different shells is the zero of this factor. It does not require $d$ to vanish.

For unequal charges insert $e^{-\theta}=\lambda/\lambda'$ and $\sinh\theta=(\lambda'^2-\lambda^2)/(2\lambda\lambda')$. With $n\lambda=Z$ and $n'\lambda'=Z'$,

$$\langle nZ|n'Z'\rangle=\frac{2(Z'-Z)}{\lambda'^2-\lambda^2}\,cc'\,d_{nn'}(\theta). \tag{20}$$

This agrees with a direct argument. The two Hamiltonians differ by $H_{Z'}-H_Z=(Z-Z')/r$, and between the two eigenstates the left side gives $(E'-E)=(\lambda^2-\lambda'^2)/2$ times the overlap while the right side gives $(Z-Z')$ times (5).

When $\lambda=\lambda'$, (19) and (20) do not apply. Then $d_{mn'}=\delta_{mn'}$ and (18) reduces to $(cc'/\lambda)R_{nn'}$. Two states of different charge and equal energy overlap only if $|n-n'|=1$.

### Limits and range of validity

For small $\theta$, (12) gives $d_{n+1,n}\approx\sqrt{n(n+1)}\,t\approx\tfrac12\sqrt{n(n+1)}\,\theta$, which is $\theta$ times the matrix element of $D$, as $U=e^{\theta D}$ requires.

For equal charges and $n,n'\to\infty$ at fixed $\mu=n-n'>0$, the product $nt$ tends to $\mu/2$. In (12), $\sqrt{n'/n}\binom n{n'}t^\mu\to(nt)^\mu/\mu!$, $1-t^2\to1$, and $(1-n')_i(n+1)_it^{2i}\to(-1)^i(nt)^{2i}$, while $\mu!\,(\mu+1)_i=(\mu+i)!$. The terms are bounded by those of an exponential series, so the limit may be taken term by term and gives $\sum_i(-1)^i(\mu/2)^{\mu+2i}/[i!\,(\mu+i)!]$, the series that defines the Bessel function $J_\mu(\mu)$. To leading order in $1/n$, $d_{nn'}$ between Rydberg s states depends on $n-n'$ alone.

A finite nuclear mass multiplies $\lambda$ and $\lambda'$ by the reduced mass. If it is the same for both states, $\theta$ and $d$ are unchanged and only the prefactors in (6) are rescaled.

For angular momentum $l$, add $l(l+1)/(2r)$ to $K_0$ and $K_1$. The commutators survive, because $1/r$ commutes with $r$ and $[D,1/r]=-1/r$ matches $[D,A]=-A$. In $2(XY+YX)$ the new term adds $l(l+1)$, so the Casimir is $k(k-1)$ with $k=l+1$. Each $l$ has its own representation, the formulas (1) to (3), (7), (9), (10), (12) to (14) and (16) to (18) hold as written only for $l=0$, and an integral that changes $l$, such as a dipole integral, joins two representations and is not an element of $U$ within one.

The reduction (6) to finitely many terms needs integer $p\ge-1$, since it rests on $r^{p+1}$ being a polynomial in the generators. The identification (4) needs the pure $1/r$ potential: with screening, finite nuclear size or relativistic terms the eigenfunctions are no longer dilated $S_n$. For positive energy $q^2/2$ the same rescaling leads to $-(r/q)g''-qrg=2(Z/q)g$, an eigenvalue equation for $K_1$ in place of $K_0$, so bound-free integrals are not given by $d_{nn'}$.

### Numbers: hydrogen 3s and 2s

The model is nonrelativistic hydrogen with a fixed nucleus, $Z=Z'=1$, bra $n=3$, ket $n'=2$. The many digits describe the model and serve the comparison of two computations. For the real atom the nuclear mass alone increases lengths by roughly 5 parts in $10^4$ and squared lengths by about 1 part in $10^3$, which already moves the third digit of the values in pm$^2$ below (to $-8.38\times10^4$ pm$^2$ for 3s–2s and $-8.35\times10^3$ pm$^2$ for 1s–2s).

The inputs are $\theta=\ln1.5=0.405465$, $t=1/5=0.2$, $t^2=0.04$, $1-t^2=0.96$, $cc'=1/6$ and $\lambda=1/3$ bohr$^{-1}$. In (12), $\sqrt{2/3}\binom32=\sqrt6$ and ${}_2F_1(-1,4;2;z)=1-2z=0.92$, so

$$d_{32}=\sqrt6\times0.2\times0.96\times0.92=0.432678 .$$

In (14) the argument is $1-1/t^2=-24$ and ${}_2F_1(-2,-1;2;y)=1+y=-23$, so $d_{32}=-\sqrt6\times0.2^3\times0.96\times(-23)$, which is the same number because $0.2^2\times23=0.92$. Equation (5) gives $\langle3s|1/r|2s\rangle=0.432678/6=0.072113$ bohr$^{-1}$.

The other elements at the same angle are $d_{12}=-\sqrt2\,t(1-t^2)=-0.271529$, where the sign comes from (11); $d_{22}=(1-t^2)(1-3t^2)=0.844800$; and, from (12), $d_{42}=0.152056$, $d_{52}=0.045658$, $d_{62}=0.012557$.

For the plain overlap, row 3 of $R$ has $R_{32}=-1.22474$, $R_{33}=3$, $R_{34}=-1.73205$. The three terms of (18) are

$$-1.034664+1.298034-0.263369=0$$

to the rounding shown; unrounded, the sum is zero to the eight decimals printed.

For $p=1$ the prefactor is $cc'/\lambda^2=9/6=1.5$. Row 3 of $R^2$, for $m=1$ to $5$, is $0.86603,\ -6.12372,\ 13.5,\ -12.12436,\ 3.87298$; for instance $(R^2)_{33}=3^2+\tfrac64+\tfrac{12}4=13.5$. Multiplying by $d_{12},\dots,d_{52}$,

$$-0.23515-5.17332+5.84115-1.84358+0.17683=-1.23407,$$

and $\langle3s|r|2s\rangle=1.5\times(-1.23407)=-1.8511$ bohr.

For $p=2$ the prefactor is $27/6=4.5$, and row 3 of $R^3$, for $m=1$ to $6$, is $5.19615,\ -29.39388,\ 69,\ -80.54036,\ 46.47580,\ -10.60660$. The products sum to

$$-1.4109-24.8319+29.8548-12.2467+2.1220-0.1332=-6.6459,$$

so $\langle3s|r^2|2s\rangle=4.5\times(-6.6459)=-29.907$ bohr$^2$. With a Bohr radius of $52.918$ pm this is $-8.37\times10^4$ pm$^2$. The overall signs depend on the convention $u'(0)>0$.

For the pair 1s, 2s, $\theta=\ln\tfrac12=-0.693147$ and $t=-1/3$, so $d_{12}=-\sqrt2\,t(1-t^2)=8\sqrt2/27=0.419026$. With $cc'=1/2$, $\langle1s|1/r|2s\rangle=0.209513$ bohr$^{-1}$. Equation (6) gives $\langle1s|r|2s\rangle=-0.558702$ bohr and $\langle1s|r^2|2s\rangle=-2.979742$ bohr$^2$, or $-8.34\times10^3$ pm$^2$.

### Numbers: a sudden change of charge

A non-zero plain overlap between different shells needs two charges. As round model parameters, let an electron start in the 1s state of $Z'=1$ and let the charge jump to $Z=2$. In the sudden approximation, valid when the jump is fast compared with the orbital period, the wave function has no time to change, and the probability of the final state $ns$ is $P_n=\langle n,2|1,1\rangle^2$.

Here $\lambda=2/n$, $\lambda'=1$, $\theta=\ln(n/2)$, $t=(n-2)/(n+2)$ and $cc'=\sqrt2/n$. For $n'=1$ the series in (12) is 1, so $d_{n1}=\sqrt n\,t^{n-1}(1-t^2)$, and (20) gives

$$\langle n,2|1,1\rangle=-\frac{2\sqrt2}{n}\,\frac{d_{n1}}{1-4/n^2},\qquad n\ne2 .$$

For $n=1$, $t=-1/3$ and $d_{11}=8/9=0.888889$, so the amplitude is $-2\sqrt2\times0.888889/(-3)=0.838052$. For $n=3$, $t=0.2$ and $d_{31}=\sqrt3\times0.04\times0.96=0.066511$, so the amplitude is $-(2\sqrt2/3)\times0.066511/(5/9)=-0.112872$. The case $n=2$ has $\theta=0$: the initial and final states decay with the same exponent, $d_{21}=0$, and (18) gives $(cc'/\lambda)R_{21}=(\sqrt2/2)(-\sqrt2/2)=-1/2$.

| $n$ | $t$ | $d_{n1}$ | amplitude | $P_n$ |
|---|---|---|---|---|
| 1 | −0.3333 | 0.88889 | 0.83805 | 0.70233 |
| 2 | 0 | 0 | −0.50000 | 0.25000 |
| 3 | 0.2000 | 0.06651 | −0.11287 | 0.01274 |
| 4 | 0.3333 | 0.06584 | −0.06208 | 0.00385 |
| 5 | 0.4286 | 0.06158 | −0.04147 | 0.00172 |
| 6 | 0.5000 | 0.05741 | −0.03045 | 0.00093 |

The signs follow from (19): the factor $n'-ne^{-\theta}$ equals $1-2=-1$ for every $n$, $d_{n1}$ is positive for $n\ne2$, and $\sinh\theta$ is negative only for $n=1$. For $n\ne2$, squaring the amplitude with $1-t^2=8n/(n+2)^2$ and $1-4/n^2=(n-2)(n+2)/n^2$,

$$P_n=\frac8{n^2}\cdot n\,\frac{(n-2)^{2n-2}}{(n+2)^{2n-2}}\cdot\frac{64n^2}{(n+2)^4}\cdot\frac{n^4}{(n-2)^2(n+2)^2}=\frac{512\,n^5(n-2)^{2n-4}}{(n+2)^{2n+4}} .$$

At large $n$, $[(n-2)/(n+2)]^{2n}\to e^{-8}$ and the remaining factors go as $n^{5-8}$, so $P_n\to512e^{-8}/n^3$ to leading order. The fall is a power law and not geometric, although $d_{n1}$ contains $t^{n-1}$, because $t$ itself tends to 1 as $n$ grows.

The first six probabilities sum to $0.97157$, and the remaining $0.02843$ belongs to higher shells and the continuum together. The sum rule in (8) does not apply to this sum. It holds along a column of $d$ at one fixed $\theta$, whereas each $P_n$ uses its own angle $\ln(n/2)$ and the measure $dr$.

The numerical check tests the commutators, the Casimir relation, the conjugation of $K_0$, the ladder relations and (4) symbolically. It tests (11) to (14), (16) and the identity behind (19) against exact integration for $n,n'\le4$, and (7), (9) and (10) against coherent states summed from the series. Formula (12) agrees with the matrix exponential of a truncated $\theta(K_+-K_-)/2$ to an absolute $2.1\times10^{-15}$ and satisfies the group law in (8) to an absolute $1.7\times10^{-16}$. The integrals (6) agree with quadrature over independently supplied hydrogen functions to $1.1\times10^{-12}$, measured relative to one plus the magnitude of the integral in atomic units.

## Numbers as computed

```
max error expm vs 2F1 = 2.1e-15, group law = 1.7e-16 (dimensionless)
max relative error of radial integrals vs quadrature = 1.1e-12
int S_1 S_2 dr = -0.707107 (not orthogonal in dr)
Bohr radius = 52.91772 pm
Hydrogen 3s-2s: theta = 0.405465, t = 0.200000, t^2 = 0.040000, 1-t^2 = 0.960000
Gordon argument 1-1/t^2 = -24.000000; c c' = 0.166667; lambda = 0.333333 1/bohr
2F1(-1,4;2;t^2) = 0.920000; 2F1(-2,-1;2;1-1/t^2) = -23.000000
d_12(theta) = -0.27152900
d_22(theta) = 0.84480000
d_32(theta) = 0.43267787
d_42(theta) = 0.15205624
d_52(theta) = 0.04565823
d_62(theta) = 0.01255723
row 3 of R^1: 0.00000 -1.22474 3.00000 -1.73205 0.00000 0.00000
row 3 of R^2: 0.86603 -6.12372 13.50000 -12.12436 3.87298 0.00000
row 3 of R^3: 5.19615 -29.39388 69.00000 -80.54036 46.47580 -10.60660
overlap terms R32 d22, R33 d32, R34 d42 = -1.03466447 1.29803360 -0.26336914
|sum of overlap terms| = 0.00000000
3s-2s: theta = 0.405465, t = 0.200000, d = 0.43267787
<3s|1/r|2s> group = 0.07211298, quadrature = 0.07211298 1/bohr
<3s|r|2s> group = -1.85110879, quadrature = -1.85110879 bohr
<3s|r^2|2s> group = -29.90669425, quadrature = -29.90669425 bohr^2
<3s|r^2|2s> = -83747.3 pm^2
1s-2s: theta = -0.693147, t = -0.333333, d = 0.41902624
<1s|1/r|2s> group = 0.20951312, quadrature = 0.20951312 1/bohr
<1s|r|2s> group = -0.55870165, quadrature = -0.55870165 bohr
<1s|r^2|2s> group = -2.97974216, quadrature = -2.97974216 bohr^2
<1s|r^2|2s> = -8344.1 pm^2
Sudden charge change: initial 1s with Z'=1, final ns with Z=2 (dimensionless)
n=1: theta=-0.693147 t=-0.333333 d_n1=0.888889 amp=0.838052 quad=0.838052 P=0.702332
n=2: theta=0.000000 t=0.000000 d_n1=0.000000 amp=-0.500000 quad=-0.500000 P=0.250000
n=3: theta=0.405465 t=0.200000 d_n1=0.066511 amp=-0.112872 quad=-0.112872 P=0.012740
n=4: theta=0.693147 t=0.333333 d_n1=0.065844 amp=-0.062078 quad=-0.062078 P=0.003854
n=5: theta=0.916291 t=0.428571 d_n1=0.061580 amp=-0.041470 quad=-0.041470 P=0.001720
n=6: theta=1.098612 t=0.500000 d_n1=0.057410 amp=-0.030446 quad=-0.030446 P=0.000927
sum of P for n<=6 = 0.971573; higher shells plus continuum = 0.028427
```
